# The LAPW basis and the properties of its radial functions: a program that tests the result

```python
# LAPW charge partition.  Basis phi_G = exp(iK.r)/sqrt(vol) (K=k+G) in the interstitial,
# sum_lm (A u_l + B udot_l) Y_lm in each sphere (centre tau, radius R, l<=LMAX).
# u_l: radial solution at energy E with int u^2 r^2 dr = 1, udot = du/dE, N = int udot^2 r^2 dr.
# For psi = sum c phi, a = sum c A, b = sum c B, the claims under test are
#   q_l = sum_m |a|^2 + N|b|^2,   q_I = c^+ Theta c,   q_I + sum q_l = c^+ S c (=1),
#   Theta_GG' = delta - sum (4 pi R^3/3 vol) 3 j1(qR)/(qR) exp(-i q.tau), q = G-G'.
# Independent road: S, Theta, q_l, q_I from real-space quadrature of the definitions.
# Sphere potential V = -Z e^2/r + V0.  Numbers: hbar=m=e=1 (bohr, hartree).
import numpy as np
from scipy.special import spherical_jn as jn
from scipy.linalg import eigh
from scipy import constants as sc
from numpy.polynomial.legendre import leggauss

LMAX = 8
LS = np.concatenate([[l]*(2*l+1) for l in range(LMAX+1)])
pi = np.pi

def ylm(v):
    n = np.linalg.norm(v, axis=1)
    x = np.where(n > 0, v[:, 2]/np.where(n > 0, n, 1), 1.0)
    s = np.sqrt(np.maximum(1-x*x, 0)); ph = np.arctan2(v[:, 1], v[:, 0])
    Y = np.zeros((len(v), (LMAX+1)**2), complex)
    pmm = np.full(len(v), 1/np.sqrt(4*pi))
    for m in range(LMAX+1):
        if m > 0:
            pmm = -np.sqrt((2*m+1)/(2*m))*s*pmm
        P = {m: pmm, m+1: np.sqrt(2*m+3)*x*pmm}
        for l in range(m+2, LMAX+1):
            P[l] = np.sqrt((4*l*l-1)/(l*l-m*m))*(
                x*P[l-1]-np.sqrt(((l-1)**2-m*m)/(4*(l-1)**2-1))*P[l-2])
        for l in range(m, LMAX+1):
            y = P[l]*np.exp(1j*m*ph)
            Y[:, l*l+l+m] = y
            Y[:, l*l+l-m] = (-1)**m*y.conj()
    return Y

def angular(nt, nph):
    x, w = leggauss(nt); ph = 2*pi*(np.arange(nph)+0.3)/nph
    s = np.sqrt(1-x*x)
    n = np.stack([np.outer(s, np.cos(ph)), np.outer(s, np.sin(ph)),
                  np.outer(x, np.ones(nph))], -1).reshape(-1, 3)
    return n, np.repeat(w*2*pi/nph, nph)

def series(l, Z, V0, E, r, nt=60):
    # regular solution f = r^l sum c_n r^n (unnormalized), fd = df/dE, and their slopes
    c = np.zeros(nt); d = np.zeros(nt); c[0] = 1
    for n in range(1, nt):
        c2, d2 = (c[n-2], d[n-2]) if n > 1 else (0.0, 0.0)
        c[n] = (-2*Z*c[n-1]-2*(E-V0)*c2)/(n*(n+2*l+1))
        d[n] = (-2*Z*d[n-1]-2*(E-V0)*d2-2*c2)/(n*(n+2*l+1))
    p = np.arange(nt)+l
    pw = r[:, None]**p; dp = p*pw/r[:, None]
    return pw@c, pw@d, dp@c, dp@d

class Sphere:
    def __init__(s, Z, R, tau, V0, E):
        s.Z, s.R, s.tau, s.V0, s.E = Z, R, np.array(tau, float), V0, E
        x, w = leggauss(24); s.r = R*(x+1)/2; s.w = w*R/2*s.r**2
        s.rr = np.append(s.r, R)
        s.raw = [series(l, Z, V0, E, s.rr) for l in range(LMAX+1)]
        s.u, s.ud, bnd, N = [], [], [], []
        for f, fd, fp, fdp in s.raw:
            n2 = s.w@f[:-1]**2; o = s.w@(f*fd)[:-1]/n2; n = np.sqrt(n2)
            s.u.append(f[:-1]/n); s.ud.append((fd-o*f)[:-1]/n)
            bnd.append([f[-1]/n, fp[-1]/n, (fd-o*f)[-1]/n, (fdp-o*fp)[-1]/n])
            N.append(s.w@s.ud[-1]**2)
        s.bnd = np.array(bnd); s.N = np.array(N)
    def normalized(s, l, E):
        f, _, fp, _ = series(l, s.Z, s.V0, E, s.rr)
        n = np.sqrt(s.w@f[:-1]**2)
        return f/n, fp/n
    def match(s, K, vol):
        k = np.maximum(np.linalg.norm(K, axis=1), 1e-12)[:, None]
        j = jn(LS[None, :], k*s.R); jp = k*jn(LS[None, :], k*s.R, derivative=True)
        pref = 4*pi/np.sqrt(vol)*1j**LS*np.exp(1j*K@s.tau)[:, None]*ylm(K).conj()
        u, up, ud, udp = s.bnd[LS].T
        return pref*s.R**2/2*(jp*ud-j*udp), pref*s.R**2/2*(j*up-jp*u)

def setup(a, kfrac, Kmax, spheres):
    m = int(Kmax*a/(2*pi))+2; g = np.arange(-m, m+1)
    G = np.stack(np.meshgrid(g, g, g, indexing='ij'), -1).reshape(-1, 3)
    K = 2*pi/a*(G+np.array(kfrac)); keep = np.linalg.norm(K, axis=1) <= Kmax
    G, K = G[keep], K[keep]; vol = a**3
    dG = G[:, None, :]-G[None, :, :]; n2 = (dG**2).sum(-1)
    T = np.eye(len(G), dtype=complex)
    for s in spheres:
        x = 2*pi/a*np.sqrt(np.arange(n2.max()+1))*s.R
        form = np.ones_like(x); form[1:] = 3*jn(1, x[1:])/x[1:]
        T -= 4*pi*s.R**3/(3*vol)*form[n2]*np.exp(-2j*pi/a*(dG@s.tau))
    S = T.copy(); H = 0.5*(K@K.T)*T; AB = []
    for s in spheres:
        A, B = s.match(K, vol); AB.append((A, B))
        u, up, ud, udp = s.bnd[LS].T; N = s.N[LS]; h = s.R**2/2
        S += A.conj()@A.T+(B.conj()*N)@B.T
        H += (A.conj()*(s.E+h*u*up))@A.T+(B.conj()*(s.E*N+h*ud*udp))@B.T
        H += (A.conj()*(h*ud*up))@B.T+(B.conj()*(h*ud*up))@A.T
    return G, K, n2, T, S, H, AB

def charges(c, spheres, AB):
    qa = [np.bincount(LS, abs(c@A)**2) for A, B in AB]
    qb = [np.bincount(LS, abs(c@B)**2)*s.N for s, (A, B) in zip(spheres, AB)]
    return np.array(qa), np.array(qb)

# units
e_esu = sc.e*sc.c*10; a0_cm = (sc.hbar*1e7)**2/(sc.m_e*1e3*e_esu**2)
Ha_eV = e_esu**2/a0_cm/(sc.e*1e7)
assert abs(a0_cm*1e-2/sc.physical_constants['Bohr radius'][0]-1) < 1e-7
print(f"a0 = {a0_cm*1e8:.6f} angstrom, e^2/a0 = {Ha_eV:.5f} eV")

# ---------- model muffin-tin crystal ----------
a, kf, Kmax, El = 7.0, (0.1, 0.2, 0.3), 3.0, 0.1
vol = a**3
sph = [Sphere(1, 2.0, (0, 0, 0), 1/2.0, El), Sphere(1, 1.5, (0.5*a, 0.4*a, 0.3*a), 1/1.5, El)]
dt = sph[1].tau-a*np.round(sph[1].tau/a)
assert np.linalg.norm(dt) > sph[0].R+sph[1].R
G, K, n2, T, S, H, AB = setup(a, kf, Kmax, sph)
nG = len(G)
print(f"MODEL a = {a} bohr, vol = {vol:.1f} bohr^3, k = {kf} 2pi/a, Kmax = {Kmax} 1/bohr")
print(f"R_A = {sph[0].R}, R_B = {sph[1].R} bohr, A-B distance = {np.linalg.norm(dt):.4f} bohr")
print(f"E_l = {El} Ha, lmax = {LMAX}, basis size = {nG}, Theta_GG = {T[0,0].real:.6f}")
worst = np.zeros(3); hE = 1e-4
for s in sph:
    for l in range(LMAX+1):
        fdif = ((s.normalized(l, El+hE)[0]-s.normalized(l, El-hE)[0])/(2*hE))[:-1]
        u, up, ud, udp = s.bnd[l]
        worst = np.maximum(worst, [abs(s.w@(fdif*s.u[l])), abs(s.w@fdif**2/s.N[l]-1),
                                   abs(s.R**2*(ud*up-u*udp)-2)])
assert worst[0] < 1e-7 and worst[1] < 1e-5 and worst[2] < 1e-10
print(f"max |<u|udot_fd>| = {worst[0]:.1e} 1/Ha, max |R^2 W - 2| = {worst[2]:.1e} 1/(Ha bohr^2)")
for nm, s in zip("AB", sph):
    print(f"N_l sphere {nm}, l=0,1,2: "+" ".join(f"{x:.6f}" for x in s.N[:3])+" 1/Ha^2")
print("sphere A l=0 at R: u, u', udot, udot' = "+" ".join(f"{x:.5f}" for x in sph[0].bnd[0])
      + " (bohr^-3/2, bohr^-5/2, each /Ha for udot)")

nb, wb = angular(20, 40); Yb = ylm(nb)
ns, ws = angular(10, 20); Ys = ylm(ns)
assert abs((Ys.conj().T*ws)@Ys-np.eye(len(LS))).max() < 1e-12
Tq = np.eye(nG, dtype=complex); Phi = []; rawc = []
for s, (A, B) in zip(sph, AB):
    for r, w in zip(s.r, s.w):
        P = np.exp(1j*K@(s.tau+r*nb).T)/np.sqrt(vol)
        Tq -= w*(P.conj()*wb)@P.T
    P = np.exp(1j*K@(s.tau+s.R*nb).T)/np.sqrt(vol)
    J = (P*wb)@Yb.conj(); Jp = (P*1j*(K@nb.T)*wb)@Yb.conj()
    u, up, ud, udp = s.bnd[LS].T
    assert abs(A*u+B*ud-J).max() < 1e-11 and abs(A*up+B*udp-Jp).max() < 1e-11
    F = np.zeros((nG, len(s.r), len(LS)), complex)
    al = np.zeros_like(J); be = np.zeros_like(J)
    for i, l in enumerate(LS):
        f, fd, fp, fdp = s.raw[l]
        al[:, i], be[:, i] = np.linalg.solve(
            np.array([[f[-1], fd[-1]], [fp[-1], fdp[-1]]], complex), np.array([J[:, i], Jp[:, i]]))
        F[:, :, i] = al[:, i, None]*f[:-1]+be[:, i, None]*fd[:-1]
    Phi.append(F@Ys.T); rawc.append((al, be))
def gram(X, s):
    Z = (X*np.sqrt(np.outer(s.w, ws))).reshape(len(X), -1)
    return Z.conj()@Z.T
Sq = Tq+gram(Phi[0], sph[0])+gram(Phi[1], sph[1])
assert abs(Tq-T).max() < 1e-11 and abs(Sq-S).max() < 1e-10
ev = np.linalg.eigvalsh(T)
assert ev[0] > -1e-12 and ev[-1] < 1+1e-12
print(f"max|Theta-quad| = {abs(Tq-T).max():.1e}, max|S-quad| = {abs(Sq-S).max():.1e}")
print(f"Theta eigenvalues from {ev[0]:.5f} to {ev[-1]:.5f}")

eps, C = eigh(H, Sq)
ng = 72; ax = np.arange(ng)*a/ng; mask = np.ones((ng,)*3, bool)
for s in sph:
    d = [(ax-t)-a*np.round((ax-t)/a) for t in s.tau]
    mask &= d[0][:, None, None]**2+d[1][None, :, None]**2+d[2][None, None, :]**2 > s.R**2
bad = []
for n in range(3):
    c = C[:, n]; qa, qb = charges(c, sph, AB); q = qa+qb; qI = (c.conj()@T@c).real
    nocross = qI
    for i, s in enumerate(sph):
        proj = (np.tensordot(c, Phi[i], 1)*ws)@Ys.conj()
        assert abs(np.bincount(LS, s.w@abs(proj)**2)-q[i]).max() < 1e-10
        ff = np.array([s.w@x[0][:-1]**2 for x in s.raw])[LS]
        dd = np.array([s.w@x[1][:-1]**2 for x in s.raw])[LS]
        nocross += abs(c@rawc[i][0])**2@ff+abs(c@rawc[i][1])**2@dd
    box = np.zeros((ng,)*3, complex); box[tuple((G % ng).T)] = c
    qgrid = (abs(np.fft.ifftn(box)*ng**3)**2)[mask].sum()/ng**3
    assert abs(qgrid-qI) < 5e-3      # staircase error of the masked grid
    assert abs(qI+q.sum()-1) < 1e-9
    qrev = (c.conj()@T.conj()@c).real
    bad.append([qb.sum(), abs(nocross-1), abs(qrev-qI)])
    print(f"band {n+1}: eps = {eps[n]:.5f} Ha, c+c = {np.vdot(c,c).real:.5f}, "
          f"q_I = {qI:.5f}, q_I(grid) = {qgrid:.4f}")
    for i in range(2):
        print(f"  q_{'AB'[i]} l=0,1,2,>=3: {q[i,0]:.5f} {q[i,1]:.5f} {q[i,2]:.5f} "
              f"{q[i,3:].sum():.5f}, total {q[i].sum():.5f}")
    print(f"  sum = {qI+q.sum():.10f}, N|b|^2 part = {qb.sum():.5f}")
    print(f"  sum, raw df/dE, no cross term = {nocross:.5f}; q_I, reversed phase = {qrev:.5f}")
assert np.all(np.array(bad).max(0) > 1e-4)

# random vector plus an s local orbital in sphere A
s = sph[0]; E2 = El+1.0; u2, u2p = s.normalized(0, E2)
f, fd, fp, fdp = s.raw[0]
co = np.linalg.solve([[f[-1], fd[-1]], [fp[-1], fdp[-1]]], [-u2[-1], -u2p[-1]])
lo = np.outer((u2+co[0]*f+co[1]*fd)[:-1], Ys[:, 0])
Sx = gram(np.concatenate([Phi[0], lo[None]]), s)
Sx[:nG, :nG] += Tq+gram(Phi[1], sph[1])
rng = np.random.default_rng(1)
x = rng.normal(size=nG+1)+1j*rng.normal(size=nG+1)
c = x[:nG]/np.sqrt((x[:nG].conj()@Sq@x[:nG]).real)
tot = (c.conj()@T@c).real+sum(z.sum() for z in charges(c, sph, AB))
assert abs(tot-1) < 1e-9
print(f"random S-normalized vector: sum = {tot:.10f}")
x[-1] *= 10; x /= np.sqrt((x.conj()@Sx@x).real); c, dl = x[:nG], x[-1]
u, up, ud, udp = s.bnd[0]
a0 = c@AB[0][0][:, 0]+dl*s.R**2/2*(-u2p[-1]*ud+u2[-1]*udp)
b0 = c@AB[0][1][:, 0]+dl*s.R**2/2*(-u2[-1]*up+u2p[-1]*u)
o1, o2 = s.w@(s.u[0]*u2[:-1]), s.w@(s.ud[0]*u2[:-1])
q = sum(charges(c, sph, AB))
diag = (c.conj()@T@c).real+q.sum()-q[0, 0]+abs(a0)**2+s.N[0]*abs(b0)**2+abs(dl)**2
cross = 2*(a0.conjugate()*dl).real*o1+2*(b0.conjugate()*dl).real*o2
assert abs(diag+cross-1) < 1e-9 and abs(diag-1) > 1e-2
print(f"local orbital E2 = {E2} Ha: <u|u2> = {o1:.5f}, <udot|u2> = {o2:.5f} 1/Ha")
print(f"  diagonal terms = {diag:.5f}, cross terms = {cross:.5f}, sum = {diag+cross:.10f}")

# ---------- empty lattice ----------
k = 2*pi/a*np.linalg.norm(kf)
emp = [Sphere(0, s.R, s.tau, 0.0, k*k/2) for s in sph]
_, _, _, Te, Se, He, ABe = setup(a, kf, Kmax, emp)
ee, Ce = eigh(He, Se); c = Ce[:, 0]; qa, qb = charges(c, emp, ABe)
assert abs(ee[0]-k*k/2) < 1e-8 and qb.max() < 1e-10
l = np.arange(LMAX+1)
for i, s in enumerate(emp):
    z = k*s.R; jm = np.append(np.cos(z)/z, jn(l[:-1], z))
    assert abs(qa[i]-4*pi/vol*(2*l+1)*s.R**3/2*(jn(l, z)**2-jm*jn(l+1, z))).max() < 1e-7
qI = (c.conj()@Te@c).real
assert abs(qI-1+sum(4*pi*s.R**3/3 for s in emp)/vol) < 1e-7
print(f"EMPTY |k| = {k:.5f} 1/bohr, eps = {ee[0]:.6f} Ha, q_I = {qI:.6f}")
print(f"  q_A l=0,1,2: {qa[0,0]:.6f} {qa[0,1]:.6f} {qa[0,2]:.6f}")

# ---------- hydrogen atom in a cubic cell, V = -1/r up to Rc, -1/Rc beyond ----------
L, R = 14.0, 2.0; Rc = L/2
exact = 1-np.exp(-2*R)*(1+2*R+2*R*R)
print(f"H ATOM L = {L} bohr, Rc = {Rc} bohr, R = {R} bohr, Kmax = {Kmax} 1/bohr, Gamma")
print(f"exact 1s charge in sphere = {exact:.5f}, outside = {1-exact:.5f}")
xg, wg = leggauss(80); rg = R+(Rc-R)*(xg+1)/2; wg = wg*(Rc-R)/2
# tolerances: cell images and finite basis (a few 1e-4 each); for the shifted E_l also linearization
for E0, tol in ((-0.5, 1.5e-3), (-0.3, 5e-3)):
    s = Sphere(1, R, (0, 0, 0), 0.0, E0)
    Gh, _, n2, Th, Sh, Hh, ABh = setup(L, (0, 0, 0), Kmax, [s])
    qq = 2*pi/L*np.sqrt(np.arange(n2.max()+1))
    tab = 4*pi/L**3*np.sinc(np.outer(qq, rg)/pi)@(wg*rg**2*(1/Rc-1/rg))
    assert abs(Sh.imag).max() < 1e-10 and abs(Hh.imag).max() < 1e-10
    eh, ch = eigh(Hh.real+tab[n2]-Th.real/Rc, Sh.real, subset_by_index=[0, 0])
    c = ch[:, 0]; qa, qb = charges(c, [s], ABh); qI = c@Th.real@c
    q0 = qa[0, 0]+qb[0, 0]; ratio = ((c@ABh[0][1][:, 0])/(c@ABh[0][0][:, 0])).real
    assert abs(eh[0]+0.5) < 1e-3
    assert abs(q0-exact) < tol and abs(qI-(1-exact)) < tol
    if E0 == -0.5:
        assert abs(s.u[0]-2*np.exp(-s.r)/np.sqrt(exact)).max() < 1e-11
        assert abs(ratio) < 0.01
    else:
        assert abs(ratio/(eh[0]-E0)-1) < 0.3   # first-order relation
    print(f"E_l = {E0} Ha, basis size = {len(Gh)}: eps = {eh[0]:.5f} Ha = {eh[0]*Ha_eV:.3f} eV")
    print(f"  N_0 = {s.N[0]:.5f} 1/Ha^2, b/a = {ratio:.5f} Ha, eps-E_l = {eh[0]-E0:.5f} Ha")
    print(f"  |a|^2 = {qa[0,0]:.5f}, N|b|^2 = {qb[0,0]:.5f}, q_0 = {q0:.5f}, "
          f"q_0-exact = {q0-exact:.1e}")
    print(f"  q_(l>0) = {(qa+qb)[0,1:].sum():.1e}, q_I = {qI:.5f}, c+c = {c@c:.5f}, "
          f"sum = {qI+(qa+qb).sum():.8f}")
print("every check passed")
```

Running it gives:

```
a0 = 0.529177 angstrom, e^2/a0 = 27.21139 eV
MODEL a = 7.0 bohr, vol = 343.0 bohr^3, k = (0.1, 0.2, 0.3) 2pi/a, Kmax = 3.0 1/bohr
R_A = 2.0, R_B = 1.5 bohr, A-B distance = 4.9497 bohr
E_l = 0.1 Ha, lmax = 8, basis size = 156, Theta_GG = 0.861086
max |<u|udot_fd>| = 3.1e-09 1/Ha, max |R^2 W - 2| = 2.0e-14 1/(Ha bohr^2)
N_l sphere A, l=0,1,2: 0.802523 0.047988 0.012921 1/Ha^2
N_l sphere B, l=0,1,2: 0.135261 0.012966 0.003805 1/Ha^2
sphere A l=0 at R: u, u', udot, udot' = 0.23381 -0.39446 -0.79237 -0.80167 (bohr^-3/2, bohr^-5/2, each /Ha for udot)
max|Theta-quad| = 2.7e-16, max|S-quad| = 9.9e-16
Theta eigenvalues from 0.00379 to 1.00000
band 1: eps = -0.06056 Ha, c+c = 0.89135, q_I = 0.46707, q_I(grid) = 0.4675
  q_A l=0,1,2,>=3: 0.47951 0.00202 0.00006 0.00000, total 0.48160
  q_B l=0,1,2,>=3: 0.05041 0.00089 0.00003 0.00000, total 0.05132
  sum = 1.0000000000, N|b|^2 part = 0.00985
  sum, raw df/dE, no cross term = 0.88005; q_I, reversed phase = 0.49975
band 2: eps = 0.07401 Ha, c+c = 0.87781, q_I = 0.50676, q_I(grid) = 0.5068
  q_A l=0,1,2,>=3: 0.20887 0.00907 0.00046 0.00008, total 0.21849
  q_B l=0,1,2,>=3: 0.27415 0.00054 0.00005 0.00001, total 0.27475
  sum = 1.0000000000, N|b|^2 part = 0.00023
  sum, raw df/dE, no cross term = 0.97601; q_I, reversed phase = 0.69313
band 3: eps = 0.22620 Ha, c+c = 0.96240, q_I = 0.81458, q_I(grid) = 0.8148
  q_A l=0,1,2,>=3: 0.05322 0.04517 0.00238 0.00009, total 0.10085
  q_B l=0,1,2,>=3: 0.07320 0.01106 0.00030 0.00001, total 0.08457
  sum = 1.0000000000, N|b|^2 part = 0.00081
  sum, raw df/dE, no cross term = 1.02862; q_I, reversed phase = 0.84328
random S-normalized vector: sum = 1.0000000000
local orbital E2 = 1.1 Ha: <u|u2> = 0.54916, <udot|u2> = 0.74147 1/Ha
  diagonal terms = 1.25382, cross terms = -0.25382, sum = 1.0000000000
EMPTY |k| = 0.33585 1/bohr, eps = 0.056398 Ha, q_I = 0.861086
  q_A l=0,1,2: 0.089251 0.008264 0.000180
H ATOM L = 14.0 bohr, Rc = 7.0 bohr, R = 2.0 bohr, Kmax = 3.0 1/bohr, Gamma
exact 1s charge in sphere = 0.76190, outside = 0.23810
E_l = -0.5 Ha, basis size = 1237: eps = -0.49998 Ha = -13.605 eV
  N_0 = 0.67964 1/Ha^2, b/a = -0.00234 Ha, eps-E_l = 0.00002 Ha
  |a|^2 = 0.76112, N|b|^2 = 0.00000, q_0 = 0.76112, q_0-exact = -7.8e-04
  q_(l>0) = 3.6e-09, q_I = 0.23888, c+c = 0.79295, sum = 1.00000000
E_l = -0.3 Ha, basis size = 1237: eps = -0.49959 Ha = -13.594 eV
  N_0 = 0.92581 1/Ha^2, b/a = -0.19963 Ha, eps-E_l = -0.19959 Ha
  |a|^2 = 0.73488, N|b|^2 = 0.02711, q_0 = 0.76199, q_0-exact = 9.4e-05
  q_(l>0) = 8.3e-09, q_I = 0.23801, c+c = 0.84753, sum = 1.00000000
every check passed
```
